# Bond ellipticity is not a measure of pi bond order: a numerical check

```python
"""
Result under test: bond ellipticity is not a measure of pi bond order.
  epsilon = lambda1/lambda2 - 1 at the bond critical point of the density rho,
  lambda1 <= lambda2 < 0 : curvatures of rho perpendicular to the bond,
  lambda3 > 0            : curvature along the bond.
Pi order rises from ethane to benzene to ethylene to acetylene, but epsilon
is zero at both ends, since a rotation axis of order >= 3 along the bond makes
the perpendicular curvatures equal. Cyclopropane has epsilon > 0 without a pi bond.
Pi pairs psi_i add the "lift" 4*sum_i (d psi_i/dz)^2 to the curvature along z.
Axes: x along C-C, xy the molecular plane, z out of plane.
Level: RHF/6-311G** with density fitting, fixed round geometries; atomic units.
"""
import numpy as np
from pyscf import gto, scf

AXES = "xyz"


def build_geometries():
    """Lists of (element, position in angstrom); the first two atoms are the C-C pair."""
    rad = np.deg2rad
    geo, inputs = {}, {}

    cc, ch, ang = 1.53, 1.09, 111.0
    atoms = [("C", (cc/2, 0, 0)), ("C", (-cc/2, 0, 0))]
    for side, start in ((1, 90), (-1, 270)):
        for k in range(3):
            phi = rad(start + 120*k)
            r = ch*np.sin(rad(ang))
            atoms.append(("H", (side*(cc/2 - ch*np.cos(rad(ang))),
                                r*np.cos(phi), r*np.sin(phi))))
    geo["ethane"] = atoms
    inputs["ethane"] = (cc, ch, "HCC angle", ang)

    cc, ch = 1.40, 1.08
    shift = cc*np.cos(rad(30))
    ring = []
    for element, radius in (("C", cc), ("H", cc + ch)):
        for k in range(1, 7):
            a = rad(60*k)
            ring.append((element, (radius*np.cos(a), radius*np.sin(a) - shift, 0)))
    geo["benzene"] = ring
    inputs["benzene"] = (cc, ch, "HCC angle", 120.0)

    cc, ch, ang = 1.33, 1.08, 121.5
    atoms = [("C", (cc/2, 0, 0)), ("C", (-cc/2, 0, 0))]
    for side in (1, -1):
        for up in (1, -1):
            atoms.append(("H", (side*(cc/2 - ch*np.cos(rad(ang))),
                                up*ch*np.sin(rad(ang)), 0)))
    geo["ethylene"] = atoms
    inputs["ethylene"] = (cc, ch, "HCC angle", ang)

    cc, ch = 1.20, 1.06
    geo["acetylene"] = [("C", (cc/2, 0, 0)), ("C", (-cc/2, 0, 0)),
                        ("H", (cc/2 + ch, 0, 0)), ("H", (-cc/2 - ch, 0, 0))]
    inputs["acetylene"] = (cc, ch, "HCC angle", 180.0)

    cc, ch, ang = 1.50, 1.08, 114.0
    circ = cc/np.sqrt(3)
    carbons, hydrogens = [], []
    for deg in (30, 150, 270):
        a = rad(deg)
        carbons.append(("C", (circ*np.cos(a), circ*np.sin(a) - circ/2, 0)))
        out = circ + ch*np.cos(rad(ang/2))
        for up in (1, -1):
            hydrogens.append(("H", (out*np.cos(a), out*np.sin(a) - circ/2,
                                    up*ch*np.sin(rad(ang/2)))))
    geo["cyclopropane"] = carbons + hydrogens
    inputs["cyclopropane"] = (cc, ch, "HCH angle", ang)
    return geo, inputs


def density_derivatives(mol, dm, point):
    """Density, gradient and Hessian from analytic basis-function derivatives."""
    ao = mol.eval_gto("GTOval_sph_deriv2", np.array([point]))[:, 0]
    value, first, second = ao[0], ao[1:4], ao[4:]
    mixed = second @ dm @ value
    pack = np.array([[0, 1, 2], [1, 3, 4], [2, 4, 5]])
    hess = 2*(first @ dm @ first.T + mixed[pack])
    return value @ dm @ value, 2*first @ dm @ value, hess


def numerical_curvature(mol, dm, point, axis, h=0.02):
    """Five-point second difference of the density itself."""
    pts = np.tile(point, (5, 1))
    pts[:, axis] += h*np.arange(-2, 3)
    ao = mol.eval_gto("GTOval_sph", pts)
    rho = np.einsum("pi,ij,pj->p", ao, dm, ao)
    return np.dot([-1, 16, -30, 16, -1], rho)/(12*h*h)


def find_bond_point(mol, dm):
    """Lowest density on the C-C line, then Newton steps to zero gradient."""
    half = abs(mol.atom_coords()[0, 0])
    line = np.zeros((1401, 3))
    line[:, 0] = np.linspace(-0.7*half, 0.7*half, 1401)
    ao = mol.eval_gto("GTOval_sph", line)
    point = line[np.argmin(np.einsum("pi,ij,pj->p", ao, dm, ao))].copy()
    for _ in range(60):
        _, grad, hess = density_derivatives(mol, dm, point)
        if np.linalg.norm(grad) < 1e-11:
            break
        step = -np.linalg.solve(hess, grad)
        point += step*min(1.0, 0.1/np.linalg.norm(step))
    assert np.linalg.norm(density_derivatives(mol, dm, point)[1]) < 1e-8
    return point


def odd_functions(mol, axis):
    """Basis functions that change sign under reflection of the given axis."""
    pts = np.random.default_rng(1).uniform(-2, 2, (12, 3))
    mirrored = pts.copy()
    mirrored[:, axis] *= -1
    a = mol.eval_gto("GTOval_sph", pts)
    b = mol.eval_gto("GTOval_sph", mirrored)
    return np.all(np.abs(a + b) < 1e-10, axis=0)


def without_odd(dm, odd):
    reduced = dm.copy()
    reduced[np.ix_(odd, odd)] = 0
    return reduced


def mayer_index(mol, dm, chosen):
    """Mayer index of the first two atoms, restricted to the chosen functions."""
    ps = dm @ mol.intor("int1e_ovlp")
    sl = mol.aoslice_by_atom()
    index = np.arange(mol.nao)
    a = index[sl[0, 2]:sl[0, 3]][chosen[sl[0, 2]:sl[0, 3]]]
    b = index[sl[1, 2]:sl[1, 3]][chosen[sl[1, 2]:sl[1, 3]]]
    return np.sum(ps[np.ix_(a, b)]*ps[np.ix_(b, a)].T)


def coulson_order(n_atoms, cyclic):
    """Hueckel pi order between the first two atoms, one electron per atom."""
    h = np.zeros((n_atoms, n_atoms))
    for i in range(n_atoms - 1):
        h[i, i+1] = h[i+1, i] = -1
    if cyclic:
        h[0, -1] = h[-1, 0] = -1
    occ = np.linalg.eigh(h)[1][:, :n_atoms//2]
    return 2*occ[0] @ occ[1]


def free_parameters(n):
    """Number of independent symmetric 2x2 matrices unchanged by rotation 2*pi/n."""
    c, s = np.cos(2*np.pi/n), np.sin(2*np.pi/n)
    rot = np.array([[c, -s], [s, c]])
    basis = [np.diag([1., 0.]), np.diag([0., 1.]), np.array([[0., 1.], [1., 0.]])]
    change = np.array([(rot @ m @ rot.T - m).ravel() for m in basis])
    return 3 - np.linalg.matrix_rank(change, tol=1e-10)


free = {n: free_parameters(n) for n in range(2, 7)}
assert free[2] == 3 and all(free[n] == 1 for n in range(3, 7))

geometries, inputs = build_geometries()
data = {}
print("Level: RHF/6-311G**, density fitting; curvatures in e/bohr^5")
for name, atoms in geometries.items():
    mol = gto.M(atom=atoms, basis="6-311g**", unit="Angstrom", verbose=0)
    mf = scf.RHF(mol).density_fit(auxbasis="def2-universal-jkfit")
    mf.conv_tol, mf.conv_tol_grad = 1e-10, 1e-6
    energy = mf.kernel()
    assert mf.converged
    dm = np.asarray(mf.make_rdm1())
    point = find_bond_point(mol, dm)
    rho, _, hess = density_derivatives(mol, dm, point)
    lam, vec = np.linalg.eigh(hess)
    assert lam[1] < 0 < lam[2]
    for axis in range(3):
        assert abs(numerical_curvature(mol, dm, point, axis) - hess[axis, axis]) < 1e-4
    eps = lam[0]/lam[1] - 1
    soft = AXES[np.argmax(np.abs(vec[:, 1]))] if eps > 1e-3 else "none"
    ao = mol.eval_gto("GTOval_sph_deriv2", np.array([point]))[:, 0]
    lift = 4*np.sum((ao[1:4] @ mf.mo_coeff[:, mf.mo_occ > 0])**2, axis=1)
    data[name] = dict(mol=mol, dm=dm, point=point, hess=hess, eps=eps,
                      soft=soft, lift=lift)
    cc, ch, label, angle = inputs[name]
    print(f"{name}: CC {cc:.2f} A, CH {ch:.2f} A, {label} {angle:.1f} deg, "
          f"E = {energy:.4f} hartree")
    print(f"  bond point x = {abs(point[0]):.3f}, y = {point[1] + 0.0:.3f} bohr; "
          f"rho = {rho:.4f} e/bohr^3")
    print(f"  lambda1 = {lam[0]:.4f}, lambda2 = {lam[1]:.4f}, lambda3 = {lam[2]:.4f}")
    print(f"  ellipticity = {abs(eps):.4f}, soft axis = {soft}")

# Ellipticity pattern and the directions of slow decay
assert data["ethane"]["eps"] < 1e-4 and data["acetylene"]["eps"] < 1e-4
assert 0.05 < data["benzene"]["eps"] < data["ethylene"]["eps"]
assert data["benzene"]["soft"] == data["ethylene"]["soft"] == "z"
assert data["cyclopropane"]["eps"] > 0.1 and data["cyclopropane"]["soft"] == "y"

# Pi orders from Hueckel theory and from the Hartree-Fock density matrix
p_benzene, p_pair = coulson_order(6, True), coulson_order(2, False)
coulson = {"benzene": p_benzene, "ethylene": p_pair, "acetylene": 2*p_pair}
squares = {"benzene": p_benzene**2, "ethylene": p_pair**2, "acetylene": 2*p_pair**2}
print("Pi order (ethane: no pi set in Hueckel theory) and out-of-plane curvature:")
pi_index = {}
for name in coulson:
    d = data[name]
    odd_z = odd_functions(d["mol"], 2)
    index = mayer_index(d["mol"], d["dm"], odd_z)
    if name == "acetylene":
        index += mayer_index(d["mol"], d["dm"], odd_functions(d["mol"], 1))
    pi_index[name] = index
    assert abs(index/squares[name] - 1) < 0.15
    # Remove the pi density explicitly and compare with the orbital-slope formula
    sigma_dm = without_odd(d["dm"], odd_z)
    core_z = numerical_curvature(d["mol"], sigma_dm, d["point"], 2)
    total_z = numerical_curvature(d["mol"], d["dm"], d["point"], 2)
    assert abs(total_z - core_z - d["lift"][2]) < 1e-4 and d["lift"][2] > 0.05
    # The z-odd pairs must leave density, gradient and in-plane curvature unchanged
    full = density_derivatives(d["mol"], d["dm"], d["point"])
    part = density_derivatives(d["mol"], sigma_dm, d["point"])
    assert abs(full[0] - part[0]) < 1e-8
    assert np.allclose(full[1], part[1], atol=1e-8)
    assert abs(full[2][1, 1] - part[2][1, 1]) < 1e-8
    print(f"  {name}: Coulson {coulson[name]:.4f}, sum p^2 {squares[name]:.4f}, "
          f"Mayer pi {index:.4f}")
    print(f"    z: without pi_z {core_z:.4f} + lift {d['lift'][2]:.4f} "
          f"= {total_z:.4f}; y total {d['hess'][1, 1]:.4f}")
assert pi_index["benzene"] < pi_index["ethylene"] < pi_index["acetylene"]

eth, ace = data["ethylene"], data["acetylene"]
print(f"Ethylene y: core {eth['hess'][1, 1] - eth['lift'][1]:.4f} "
      f"+ lift from one in-plane CH2 orbital {eth['lift'][1]:.4f}")
assert abs(ace["lift"][1] - ace["lift"][2]) < 1e-4
print(f"Acetylene lifts: y {ace['lift'][1]:.4f}, z {ace['lift'][2]:.4f}")

# Delete one of the two pi pairs of acetylene from the density, without relaxation
one_pair = without_odd(ace["dm"], odd_functions(ace["mol"], 1))
electrons = np.sum(one_pair*ace["mol"].intor("int1e_ovlp"))
assert abs(electrons - (ace["mol"].nelectron - 2)) < 1e-6
_, grad, hess = density_derivatives(ace["mol"], one_pair, ace["point"])
assert np.linalg.norm(grad) < 1e-7
curv_y, curv_z = hess[1, 1], hess[2, 2]
assert curv_y < curv_z < 0
eps_one = curv_y/curv_z - 1
assert eps_one > 0.3
print(f"Acetylene, pi_y pair deleted: y {curv_y:.4f}, z {curv_z:.4f}, "
      f"ellipticity {eps_one:.4f}")
middle = density_derivatives(ace["mol"], ace["dm"], np.zeros(3))[2]
print(f"Acetylene midpoint: curvature along bond {middle[0, 0]:.4f}")
print("Free parameters of perpendicular Hessian, axis order n: "
      + ", ".join(f"n={n}: {k}" for n, k in free.items()))
print("ALL CHECKS PASSED")
```

Printed output:

```
Level: RHF/6-311G**, density fitting; curvatures in e/bohr^5
ethane: CC 1.53 A, CH 1.09 A, HCC angle 111.0 deg, E = -79.2516 hartree
  bond point x = 0.000, y = 0.000 bohr; rho = 0.2502 e/bohr^3
  lambda1 = -0.4724, lambda2 = -0.4724, lambda3 = 0.2807
  ellipticity = 0.0000, soft axis = none
benzene: CC 1.40 A, CH 1.08 A, HCC angle 120.0 deg, E = -230.7526 hartree
  bond point x = 0.000, y = 0.004 bohr; rho = 0.3156 e/bohr^3
  lambda1 = -0.6725, lambda2 = -0.5447, lambda3 = 0.2425
  ellipticity = 0.2347, soft axis = z
ethylene: CC 1.33 A, CH 1.08 A, HCC angle 121.5 deg, E = -78.0544 hartree
  bond point x = 0.000, y = 0.000 bohr; rho = 0.3510 e/bohr^3
  lambda1 = -0.7760, lambda2 = -0.5470, lambda3 = 0.1865
  ellipticity = 0.4188, soft axis = z
acetylene: CC 1.20 A, CH 1.06 A, HCC angle 180.0 deg, E = -76.8405 hartree
  bond point x = 0.000, y = 0.000 bohr; rho = 0.4084 e/bohr^3
  lambda1 = -0.6246, lambda2 = -0.6246, lambda3 = 0.0238
  ellipticity = 0.0000, soft axis = none
cyclopropane: CC 1.50 A, CH 1.08 A, HCH angle 114.0 deg, E = -117.0884 hartree
  bond point x = 0.000, y = 0.105 bohr; rho = 0.2465 e/bohr^3
  lambda1 = -0.4797, lambda2 = -0.3170, lambda3 = 0.2642
  ellipticity = 0.5134, soft axis = y
Pi order (ethane: no pi set in Hueckel theory) and out-of-plane curvature:
  benzene: Coulson 0.6667, sum p^2 0.4444, Mayer pi 0.4494
    z: without pi_z -0.7726 + lift 0.2279 = -0.5447; y total -0.6725
  ethylene: Coulson 1.0000, sum p^2 1.0000, Mayer pi 0.9803
    z: without pi_z -0.9058 + lift 0.3589 = -0.5470; y total -0.7760
  acetylene: Coulson 2.0000, sum p^2 2.0000, Mayer pi 1.9760
    z: without pi_z -1.1718 + lift 0.5471 = -0.6246; y total -0.6246
Ethylene y: core -0.9397 + lift from one in-plane CH2 orbital 0.1637
Acetylene lifts: y 0.5471, z 0.5471
Acetylene, pi_y pair deleted: y -1.1718, z -0.6246, ellipticity 0.8760
Acetylene midpoint: curvature along bond 0.0238
Free parameters of perpendicular Hessian, axis order n: n=2: 3, n=3: 1, n=4: 1, n=5: 1, n=6: 1
ALL CHECKS PASSED
```
